**Born resistivity of a binary alloy as a sum over Warren-Cowley shells**

The program examines ρ = ρ₀[1 + Σ zᵢαᵢYᵢ], where ρ₀ is the random-alloy resistivity, zᵢ the number of sites in shell i, αᵢ its Warren-Cowley parameter, and Yᵢ a weight set by the Fermi wavenumber k_F, the shell radius and the potential difference. It asserts that the prefactor agrees with partial-wave transport cross sections for weak spheres, and that the contact formula and the far-shell limit agree with quadrature. Its Monte Carlo sampler is compared with exact enumeration of a four-site cell, and the αᵢ are obtained by counting unlike pairs. The shell sum is asserted to agree within 0.015 with a direct sum over supercell wavevectors at two values of k_F, and within 10⁻⁵ with a double integral over the Fermi sphere. A numerical solution of the anisotropic Boltzmann equation is asserted not to exceed the trial value. For the fcc example, the formula gives a resistivity about 11% above the random-alloy value with one conduction electron per atom and about 3% below it with three, for the same short-range order. The output also gives the convergence with shell number and estimates of several neglected effects.

## Check in Python

```python
"""Born residual resistivity of a binary alloy with short-range order.

Result under test:
    rho = rho0 * (1 + sum_i z_i alpha_i Y_i)
    rho0 = 3 pi m^2 c(1-c) / (4 e^2 hbar^3 Omega kF^6) * int_0^{2kF} q^3 |dv(q)|^2 dq
    Y_i  = int q^3 |dv|^2 sin(q R_i)/(q R_i) dq / int q^3 |dv|^2 dq
c: fraction of B atoms; Omega: volume per atom; kF: Fermi wavenumber;
dv(q): Fourier transform of v_B - v_A, here a sphere of given height and radius;
z_i, R_i: number of sites and radius of shell i;
alpha_i = 1 - P(A at 0, B at R_i)/(c(1-c)): Warren-Cowley parameter.
Lengths are in nm and energies in eV unless a name says SI.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn

hbar, mass, charge = const.hbar, const.m_e, const.e
kB_eV = const.k / charge
m_over_hbar2 = mass * charge / hbar**2 * 1e-18      # 1/(eV nm^2)

lattice = 0.39
omega = lattice**3 / 4
radius = 0.08
height = 6.0
conc = 0.5
J_order = 0.025
T_anneal = 900.0
beta_J = J_order / (kB_eV * T_anneal)

nodes, gauss = np.polynomial.legendre.leggauss(400)
t_nodes, t_gauss = (nodes + 1) / 2, gauss / 2


def fermi_k(electrons_per_atom):
    return (3 * np.pi**2 * electrons_per_atom / omega) ** (1 / 3)


def form_factor(q, r0):
    """Fourier transform of a uniform sphere divided by its volume."""
    y = np.asarray(q, float) * r0
    safe = np.where(y < 1e-3, 1.0, y)
    return np.where(y < 1e-3, 1 - y**2 / 10, 3 * spherical_jn(1, safe) / safe)


def shell_weight(kF, R, r0):
    w = t_gauss * t_nodes**3 * form_factor(2 * kF * t_nodes, r0)**2
    return np.sum(w * np.sinc(2 * kF * R * t_nodes / np.pi)) / np.sum(w)


def random_alloy_rho(kF, V, r0, c):
    """rho0 in micro-ohm cm."""
    k_si = kF * 1e9
    q = 2 * k_si * t_nodes
    dv = V * charge * 4 * np.pi / 3 * (r0 * 1e-9)**3 * form_factor(2 * kF * t_nodes, r0)
    integral = 2 * k_si * np.sum(t_gauss * q**3 * dv**2)
    pref = 3 * np.pi * mass**2 * c * (1 - c) / (
        4 * charge**2 * hbar**3 * omega * 1e-27 * k_si**6)
    return pref * integral * 1e8


# ---- prefactor: exact partial waves of single spheres -----------------------
def transport_cross_section(kF, V, r0):
    """Exact transport cross section (nm^2) of a sphere of height V."""
    K = np.sqrt(kF**2 - 2 * m_over_hbar2 * V)
    l = np.arange(13)
    j_in, dj_in = spherical_jn(l, K * r0), spherical_jn(l, K * r0, derivative=True)
    j, dj = spherical_jn(l, kF * r0), spherical_jn(l, kF * r0, derivative=True)
    y, dy = spherical_yn(l, kF * r0), spherical_yn(l, kF * r0, derivative=True)
    delta = np.arctan((kF * dj * j_in - K * j * dj_in) / (kF * dy * j_in - K * y * dj_in))
    return 4 * np.pi / kF**2 * np.sum((l[:-1] + 1) * np.sin(delta[:-1] - delta[1:])**2)


def partial_wave_rho(kF, V, r0, c):
    """Independent sites, each scattering by its departure from the mean potential; the mean amplitude is not subtracted."""
    sigma = (c * transport_cross_section(kF, (1 - c) * V, r0)
             + (1 - c) * transport_cross_section(kF, -c * V, r0))
    speed = hbar * kF * 1e9 / mass
    rate = sigma * 1e-18 / (omega * 1e-27) * speed
    density = (kF * 1e9)**3 / (3 * np.pi**2)
    return mass * rate / (density * charge**2) * 1e8


kF1, kF3 = fermi_k(1), fermi_k(3)
weak_ratio = partial_wave_rho(kF1, 0.01, radius, 0.2) / random_alloy_rho(kF1, 0.01, radius, 0.2)
assert abs(weak_ratio - 1) < 2e-3
rho0_1 = random_alloy_rho(kF1, height, radius, conc)
rho0_3 = random_alloy_rho(kF3, height, radius, conc)
born_ratio = partial_wave_rho(kF1, height, radius, conc) / rho0_1


# ---- contact formula and far-shell limit ------------------------------------
def contact_weight(x):
    return 4 * ((2 - x**2) * np.cos(x) + 2 * x * np.sin(x) - 2) / x**4


for x in (0.5, 3.0, 6.9, 15.0):
    assert abs(contact_weight(x) - shell_weight(1.0, x / 2, 0.0)) < 1e-9
for x in (200 * np.pi, 201 * np.pi):
    norm = np.sum(t_gauss * t_nodes**3 * form_factor(2 * kF1 * t_nodes, radius)**2)
    limit = -form_factor(2 * kF1, radius)**2 * np.cos(x) / (x**2 * norm)
    assert abs(shell_weight(kF1, x / (2 * kF1), radius) / limit - 1) < 0.01

R1 = lattice / np.sqrt(2)


def sign_changes(r0):
    """Fermi wavenumbers up to four electrons per atom where Y_1 vanishes."""
    grid = np.linspace(2.0, fermi_k(4), 300)
    val = [shell_weight(k, R1, r0) for k in grid]
    return [brentq(shell_weight, grid[i], grid[i + 1], args=(R1, r0))
            for i in range(len(grid) - 1) if val[i] * val[i + 1] < 0]


zeros_contact, zeros_sphere = sign_changes(0.0), sign_changes(radius)

# ---- alloys with short-range order: heat-bath Monte Carlo on fcc -------------
# Sites are integer triples with even sum, in units of lattice/2.
# Energy = J * sum over neighbour pairs of s s', with s = +1 for B, -1 for A.
rng = np.random.default_rng(7)
SUBLATTICES = ((0, 0, 0), (0, 1, 1), (1, 0, 1), (1, 1, 0))


def neighbour_sum(s):
    total = np.zeros_like(s)
    for ax1, ax2 in ((1, 2), (1, 3), (2, 3)):
        line = np.roll(s, 1, ax1) + np.roll(s, -1, ax1)
        total += np.roll(line, 1, ax2) + np.roll(line, -1, ax2)
    return total


def random_crystals(number, L):
    s = np.zeros((number, L, L, L), dtype=np.int8)
    for i, j, k in SUBLATTICES:
        part = s[:, i::2, j::2, k::2]
        part[...] = 2 * rng.integers(0, 2, part.shape) - 1
    return s


def sweep(s):
    for i, j, k in SUBLATTICES:
        field = neighbour_sum(s)[:, i::2, j::2, k::2].astype(float)
        prob_B = 1 / (1 + np.exp(2 * beta_J * field))
        s[:, i::2, j::2, k::2] = np.where(rng.random(field.shape) < prob_B, 1, -1)


# sampler against exact enumeration of the periodic four-site cell
small = random_crystals(3000, 2)
pair_mean = []
for step in range(350):
    sweep(small)
    if step >= 50:
        pair_mean.append(np.sum(small * neighbour_sum(small).astype(float)) / (12 * 4 * 3000))
states = np.array(list(itertools.product((-1, 1), repeat=4)))
pair_total = (states.sum(axis=1)**2 - 4) / 2
boltz = np.exp(-4 * beta_J * pair_total)
exact_pair = np.sum(boltz * pair_total / 6) / np.sum(boltz)
assert abs(np.mean(pair_mean) - exact_pair) < 0.01

L, n_crystals, n_snap = 16, 8, 200
spins = random_crystals(n_crystals, L)
for _ in range(200):
    sweep(spins)
snapshots = np.empty((n_crystals, n_snap, L, L, L), dtype=np.int8)
for snap in range(n_snap):
    for _ in range(8):
        sweep(spins)
    snapshots[:, snap] = spins

# Warren-Cowley parameters by counting A-B pairs
shells = {}
for v in itertools.product(range(-4, 5), repeat=3):
    r2 = sum(n * n for n in v)
    if 0 < r2 <= 24 and sum(v) % 2 == 0:
        shells.setdefault(r2, []).append(v)
is_A, is_B = snapshots == -1, snapshots == 1
n_sites = n_crystals * n_snap * L**3 // 2
radii, counts, alphas = [], [], []
for r2 in sorted(shells):
    vals = []
    for v in shells[r2]:
        if v > tuple(-n for n in v):
            shifted = np.roll(is_B, tuple(-n for n in v), axis=(2, 3, 4))
            p_AB = np.count_nonzero(is_A & shifted) / n_sites
            vals.append(1 - p_AB / (conc * (1 - conc)))
    radii.append(np.sqrt(r2) * lattice / 2)
    counts.append(len(shells[r2]))
    alphas.append(np.mean(vals))
radii, counts, alphas = map(np.array, (radii, counts, alphas))


def shell_terms(kF):
    return counts * alphas * np.array([shell_weight(kF, R, radius) for R in radii])


ratio1, ratio3 = 1 + shell_terms(kF1).sum(), 1 + shell_terms(kF3).sum()

# direct golden-rule sum over supercell wavevectors, no shells involved
power = [np.mean(np.abs(np.fft.fftn(snapshots[i], axes=(1, 2, 3)))**2, axis=0) / (L**3 / 2)
         for i in range(n_crystals)]


def supercell_ratio(kF):
    dq = 2 * np.pi / (L * lattice / 2)
    top = int(2 * kF / dq) + 1
    m = np.arange(-top, top + 1)
    mx, my, mz = np.meshgrid(m, m, m, indexing="ij")
    q = dq * np.sqrt(mx**2 + my**2 + mz**2)
    weight = np.where(q < 2 * kF, q * form_factor(q, radius)**2, 0.0)
    each = [np.sum(weight * S[mx % L, my % L, mz % L]) / weight.sum() for S in power]
    return np.mean(each), np.std(each, ddof=1) / np.sqrt(n_crystals)


direct1, err1 = supercell_ratio(kF1)
direct3, err3 = supercell_ratio(kF3)
assert abs(direct1 - ratio1) < 0.015
assert abs(direct3 - ratio3) < 0.015

# ---- explicit Fermi-sphere integrals with the anisotropic structure factor --
cos_t, w_t = np.polynomial.legendre.leggauss(24)
phi = 2 * np.pi * np.arange(48) / 48
ct, ph = np.meshgrid(cos_t, phi, indexing="ij")
st = np.sqrt(1 - ct**2)
unit = np.stack([st * np.cos(ph), st * np.sin(ph), ct], axis=-1).reshape(-1, 3)
w_dir = np.repeat(w_t / 2, 48) / 48
vectors = np.array([(0, 0, 0)] + [v for r2 in sorted(shells) for v in shells[r2]])
alpha_vec = np.concatenate([[1.0], np.repeat(alphas, counts)])
phase = np.exp(1j * kF1 * lattice / 2 * unit @ vectors.T)
S_pair = ((phase * alpha_vec) @ phase.conj().T).real
assert S_pair.min() > 0
q_pair = kF1 * np.sqrt(np.maximum(0, 2 - 2 * unit @ unit.T))
bare = form_factor(q_pair, radius)**2 * np.outer(w_dir, w_dir)
uz = unit[:, 2]
dz2 = (uz[:, None] - uz[None, :])**2
sphere_ratio = np.sum(bare * S_pair * dz2) / np.sum(bare * dz2)
assert abs(sphere_ratio - ratio1) < 1e-5

kernel = bare * S_pair
collision = np.diag(kernel.sum(axis=1)) - kernel
drive = w_dir * uz
solution = np.linalg.solve(collision + np.outer(w_dir, w_dir), drive)
full_over_trial = (drive @ uz)**2 / ((drive @ solution) * (uz @ collision @ uz))
assert full_over_trial <= 1 + 1e-9

# reversal of the first shell's sign by kF alone
Y1_mono, Y1_tri = shell_weight(kF1, R1, radius), shell_weight(kF3, R1, radius)
assert Y1_mono < 0 < Y1_tri

# ---- sizes of neglected effects ---------------------------------------------
density_SI = 1 / (omega * 1e-27)
rho1 = rho0_1 * ratio1
tau = mass / (density_SI * charge**2 * rho1 * 1e-8)
free_path = hbar * kF1 * 1e9 / mass * tau * 1e9
damped = 1 + np.sum(shell_terms(kF1) * np.exp(-radii / free_path))
ratio_low, ratio_high = (1 + shell_terms(f * kF1).sum() for f in (0.95, 1.05))
X = 2 * np.pi * kB_eV * 300 * R1 * m_over_hbar2 / kF1
smear = X / np.sinh(X)
coupling = 0.15
rho_phonon = mass / (density_SI * charge**2) * 2 * np.pi * coupling * const.k * 300 / hbar * 1e8
rms_shift = 0.01
displacement = np.exp(-(2 * kF1 * rms_shift)**2 / 3)
mass_ratio = 1.2

# ---- output -------------------------------------------------------------------
print(f"lattice constant {lattice} nm, volume per atom {omega:.5f} nm^3, c = {conc}")
print(f"sphere radius {radius} nm, height {height} eV")
print(f"ordering energy J {J_order} eV, anneal {T_anneal:.0f} K, J/kT = {beta_J:.4f}")
print(f"kF, 1 electron/atom: {kF1:.3f} 1/nm; 3 electrons/atom: {kF3:.3f} 1/nm")
print(f"Fermi energy, 1 electron/atom: {kF1**2 / (2 * m_over_hbar2):.3f} eV")
print(f"2 kF R1: {2 * kF1 * R1:.3f} (1 el.), {2 * kF3 * R1:.3f} (3 el.)")
print(f"weak-sphere test, partial waves/Born at c=0.2: {weak_ratio:.5f}")
print(f"four-site pair correlation: sampled {np.mean(pair_mean):.4f}, exact {exact_pair:.4f}")
print("zeros of Y1 (2kF R1 | kF in 1/nm | electrons per atom):")
for label, zeros in (("contact", zeros_contact), ("sphere", zeros_sphere)):
    for k in zeros:
        print(f"  {label}: {2 * k * R1:.3f} | {k:.3f} | {omega * k**3 / (3 * np.pi**2):.3f}")
print(f"contact Y1: {contact_weight(2 * kF1 * R1):.4f} (1 el.), "
      f"{contact_weight(2 * kF3 * R1):.4f} (3 el.)")
print(f"rho0 random alloy: {rho0_1:.3f} (1 el.), {rho0_3:.3f} (3 el.) micro-ohm cm")
print("shell: R nm, z, alpha, Y(1 el.), d_rho(1 el.), Y(3 el.), d_rho(3 el.) micro-ohm cm")
terms1, terms3 = shell_terms(kF1), shell_terms(kF3)
for i in range(6):
    print(f"  {i + 1}: {radii[i]:.4f}, {counts[i]}, {alphas[i]:+.4f}, "
          f"{shell_weight(kF1, radii[i], radius):+.4f}, {rho0_1 * terms1[i]:+.4f}, "
          f"{shell_weight(kF3, radii[i], radius):+.4f}, {rho0_3 * terms3[i]:+.4f}")
for n in (1, 2, 4, 8, 12):
    print(f"rho/rho0 with {n} shells: {1 + terms1[:n].sum():.4f} (1 el.), "
          f"{1 + terms3[:n].sum():.4f} (3 el.)")
print(f"shift from 8 to 12 shells: {terms1[8:].sum():+.4f} (1 el.), {terms3[8:].sum():+.4f} (3 el.)")
print(f"direct supercell rho/rho0, 1 el. (+- sampling error only): {direct1:.4f} +- {err1:.4f}")
print(f"direct supercell rho/rho0, 3 el. (+- sampling error only): {direct3:.4f} +- {err3:.4f}")
print(f"Fermi-sphere double integral rho/rho0, 1 el.: {sphere_ratio:.6f}")
print(f"rho with order: {rho1:.3f} (1 el.), {rho0_3 * ratio3:.3f} (3 el.) micro-ohm cm")
print(f"rho with order, 1 el.: {rho1 * 10:.2f} n-ohm m")
print("neglected effects, 1 electron/atom:")
print(f"  partial waves/Born for single sites at full height, mean amplitude included: {born_ratio:.4f}")
print(f"  full Boltzmann/trial distribution: {full_over_trial:.6f}")
print(f"  mean free path {free_path:.2f} nm; rho/rho0 with exp(-R/path): {damped:.4f}")
print(f"  rho/rho0 for kF -5%, +5%: {ratio_low:.4f}, {ratio_high:.4f}")
print(f"  rho for mass ratio {mass_ratio}: {rho1 * mass_ratio**2:.3f} micro-ohm cm")
print(f"  factor on cross terms between sites at 2kF for {rms_shift} nm rms displacement: {displacement:.4f}")
print(f"  thermal smearing factor of shell 1 at 300 K: {smear:.5f}")
print(f"  phonon part at 300 K, rough coupling {coupling}: {rho_phonon:.2f} micro-ohm cm")
print("PASS")
```

Running it gives:

```
lattice constant 0.39 nm, volume per atom 0.01483 nm^3, c = 0.5
sphere radius 0.08 nm, height 6.0 eV
ordering energy J 0.025 eV, anneal 900 K, J/kT = 0.3223
kF, 1 electron/atom: 12.592 1/nm; 3 electrons/atom: 18.161 1/nm
Fermi energy, 1 electron/atom: 6.041 eV
2 kF R1: 6.945 (1 el.), 10.016 (3 el.)
weak-sphere test, partial waves/Born at c=0.2: 0.99948
four-site pair correlation: sampled -0.3028, exact -0.3027
zeros of Y1 (2kF R1 | kF in 1/nm | electrons per atom):
  contact: 4.086 | 7.408 | 0.204
  contact: 7.623 | 13.821 | 1.322
  contact: 10.792 | 19.567 | 3.752
  sphere: 4.165 | 7.552 | 0.216
  sphere: 8.066 | 14.624 | 1.566
contact Y1: -0.0515 (1 el.), 0.0272 (3 el.)
rho0 random alloy: 6.805 (1 el.), 1.812 (3 el.) micro-ohm cm
shell: R nm, z, alpha, Y(1 el.), d_rho(1 el.), Y(3 el.), d_rho(3 el.) micro-ohm cm
  1: 0.2758, 12, -0.1592, -0.0597, +0.7756, +0.0151, -0.0523
  2: 0.3900, 6, +0.1341, +0.0273, +0.1497, -0.0023, -0.0033
  3: 0.4777, 24, +0.0351, -0.0186, -0.1067, +0.0003, +0.0004
  4: 0.5515, 12, +0.0239, -0.0040, -0.0078, -0.0024, -0.0012
  5: 0.6166, 24, -0.0424, +0.0118, -0.0820, +0.0033, -0.0061
  6: 0.6755, 8, -0.0219, +0.0024, -0.0029, -0.0023, +0.0007
rho/rho0 with 1 shells: 1.1140 (1 el.), 0.9712 (3 el.)
rho/rho0 with 2 shells: 1.1360 (1 el.), 0.9693 (3 el.)
rho/rho0 with 4 shells: 1.1191 (1 el.), 0.9689 (3 el.)
rho/rho0 with 8 shells: 1.1063 (1 el.), 0.9664 (3 el.)
rho/rho0 with 12 shells: 1.1089 (1 el.), 0.9659 (3 el.)
shift from 8 to 12 shells: +0.0026 (1 el.), -0.0005 (3 el.)
direct supercell rho/rho0, 1 el. (+- sampling error only): 1.1033 +- 0.0001
direct supercell rho/rho0, 3 el. (+- sampling error only): 0.9678 +- 0.0000
Fermi-sphere double integral rho/rho0, 1 el.: 1.108863
rho with order: 7.546 (1 el.), 1.751 (3 el.) micro-ohm cm
rho with order, 1 el.: 75.46 n-ohm m
neglected effects, 1 electron/atom:
  partial waves/Born for single sites at full height, mean amplitude included: 1.0319
  full Boltzmann/trial distribution: 0.993335
  mean free path 10.17 nm; rho/rho0 with exp(-R/path): 1.1063
  rho/rho0 for kF -5%, +5%: 1.1565, 1.0673
  rho for mass ratio 1.2: 10.866 micro-ohm cm
  factor on cross terms between sites at 2kF for 0.01 nm rms displacement: 0.9791
  thermal smearing factor of shell 1 at 300 K: 0.99964
  phonon part at 300 K, rough coupling 0.15: 1.95 micro-ohm cm
PASS
```
